\section{Trapped light in cuboid and cylindrical SiC chips}
\label{app:trapped}

\subsection{Premises and the cuboid}

A transparent chip stands free in air of index 1. Its faces are polished, and light travels in it as rays. The source emits isotropically from a thin layer perpendicular to the chip axis, uniformly over the cross-section. Chip and layer share one isotropic index, for which the value $n=2.7$ is assumed. The photon energy is 2.6 eV, below the 4H-SiC band gap of 3.26 eV (compiled value, Deguchi 2016), so a photon alone lacks the energy to lift an electron across the gap. All other absorption is set to zero.

Angles of incidence $i$ are measured from the surface normal. A ray can leave if $\sin i<1/n$, which is the same as
\begin{equation}
\cos i>c,\qquad c=\sqrt{1-\frac{1}{n^{2}}}.
\label{eq:escape}
\end{equation}
The released fraction counts all light that leaves after any number of reflections.

In a cuboid, each reflection reverses one Cartesian component of the ray's unit direction vector and keeps all three magnitudes. A ray therefore leaves if one magnitude exceeds $c$, and stays trapped if none does. Two magnitudes can exceed $c$ together only if $2c^{2}<1$, so for $n>\sqrt{2}$ the six escape cones are disjoint. Each cone holds the fraction $(1-c)/2$ of all directions, and
\begin{equation}
F_{\mathrm{cub}}=3(1-c)=3\left(1-\sqrt{1-\frac{1}{n^{2}}}\right).
\label{eq:cuboid}
\end{equation}
A ray inside a cone meets its pair of faces again and again at the same angle. Each time at least a fixed positive share is transmitted, whatever the polarisation, so in the end all of its light leaves. For the assumed index, $F_{\mathrm{cub}}=0.213$.

\subsection{A wrong attempt for the cylinder}

\textbf{The following argument is wrong, and so is its result.} Let $\theta$ be the angle between a ray and the axis of a circular cylinder of radius $R$. A ray from a source on the axis meets the wall with
\begin{equation}
\cos i=\sin\theta .
\label{eq:faulty}
\end{equation}
It leaves if $|\cos\theta|<1/n$. Since $\cos\theta$ is uniformly distributed between $-1$ and $1$ for isotropic emission, the wall releases the fraction $1/n$. The wall has the same curvature everywhere, so equation~(\ref{eq:faulty}) is applied to every point of the layer. The two flat ends release the rays with $|\cos\theta|>c$, a fraction $1-c$. The sum is
\begin{equation}
F_{\mathrm{wrong}}=\frac{1}{n}+1-c=0.441
\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}
By this result the cylinder would release 2.07 times as much as the cuboid.

\subsection{The symptom}

Place the source just inside the wall. A ray heading outwards meets the wall at once, at the angle $i$ it makes with the local normal. A ray heading inwards crosses the cylinder along a chord, and a chord makes equal angles with the normals at its two ends. In both cases the ray leaves through the wall if it lies within one of two cones about the normal at the source. Those cones hold the fraction
\begin{equation}
1-c=0.0711,
\label{eq:symptom}
\end{equation}
whereas the attempt assigns $1/n=0.370$ to the same source. A single ray shows the conflict too: sent horizontally along the tangent, it has $\theta=90^\circ$, so the attempt gives it normal incidence, while it in fact grazes the wall.

\subsection{The faulty line}

The fault is the use of equation~(\ref{eq:faulty}) away from the axis. It requires the projection of the ray on the cross-section to run along a radius. This holds for every ray from the axis, but not for skew rays, which pass the axis at a distance. The equal curvature of the wall does not make the source points equivalent.

\subsection{The mended derivation}

Let the source lie at distance $r$ from the axis, and let $\psi$ be the azimuth of the ray, measured from the outward radius through the source. In the cross-section, the projected ray meets the wall normal at an angle $\chi$. The sine rule in the triangle of centre, source and wall point gives
\begin{equation}
\sin\chi=b,\qquad b=\frac{r}{R}\,|\sin\psi| .
\label{eq:sine}
\end{equation}
The projection has length $\sin\theta$ per unit length of ray, so
\begin{equation}
\cos i=\sin\theta\,\cos\chi=\sin\theta\,\sqrt{1-b^{2}} .
\label{eq:mended}
\end{equation}
Reflections at the wall keep $\theta$ and $\chi$. Reflections at the ends keep $|\cos\theta|$ and $\chi$. The angle of incidence at the wall is thus the same at every encounter.

With equation~(\ref{eq:escape}), the ray leaves through the wall if $\sin^{2}\theta>c^{2}/(1-b^{2})$. At fixed $b$ this admits the fraction
\begin{equation}
w(b)=\sqrt{1-\frac{c^{2}}{1-b^{2}}}
=\sqrt{\frac{n^{-2}-b^{2}}{1-b^{2}}}
\quad\text{for } b<\frac{1}{n},
\label{eq:w}
\end{equation}
and $w=0$ for larger $b$. Averaging over azimuth gives the wall release of a source at $r$,
\begin{equation}
f(r)=\frac{2}{\pi}\int_{0}^{\pi/2}
w\!\left(\frac{r}{R}\sin\psi\right)d\psi .
\label{eq:f}
\end{equation}
It equals $1/n$ on the axis and $1-c$ at the wall, in agreement with equation~(\ref{eq:symptom}). For the assumed index:

\begin{center}
\begin{tabular}{lccccc}
\hline
$r/R$ & 0 & 1/4 & 1/2 & 3/4 & 1\\
$f(r)$ & 0.370 & 0.328 & 0.152 & 0.0963 & 0.0711\\
\hline
\end{tabular}
\end{center}

For the whole layer, fix the projected direction and sort the source points by $b$. Points with the same $b$ lie on two chords, each of length $2R\sqrt{1-b^{2}}$. The share of the disc between $b$ and $b+db$ is therefore $(4/\pi)\sqrt{1-b^{2}}\,db$. The square root cancels the denominator of $w$:
\begin{equation}
F_{\mathrm{wall}}
=\frac{4}{\pi}\int_{0}^{1/n}\sqrt{1-b^{2}}\;w(b)\,db
=\frac{4}{\pi}\int_{0}^{1/n}\sqrt{\frac{1}{n^{2}}-b^{2}}\,db
=\frac{1}{n^{2}} .
\label{eq:wall}
\end{equation}
The last integral is a quarter of the area of a circle of radius $1/n$.

The ends still release $1-c$, because the angle of incidence there depends on $\theta$ alone. A ray released by the wall has $\sin\theta>c$, one released by an end has $|\cos\theta|>c$, and for $n>\sqrt{2}$ no ray satisfies both. Hence
\begin{equation}
F_{\mathrm{cyl}}=\frac{1}{n^{2}}+1-\sqrt{1-\frac{1}{n^{2}}}=0.208.
\label{eq:cyl}
\end{equation}

A sphere of radius $R$ lacks the axial direction that adds to the incidence in a cylinder. Every ray lies in a plane through the centre, and with $\psi$ now the angle between ray and outward radius, $\sin i=(r/R)\sin\psi\le r/R$. A source at $r<R/n$ therefore has all its rays released.

\subsection{Size of the error}

For the wall of the cylinder, the attempt gives $1/n=0.370$ in place of $1/n^{2}=0.137$, too much by the factor $n$. For the whole chip it gives 0.441 in place of 0.208, too much by a factor of 2.12. The trapped fraction is 0.792, not 0.559.

The error also reverses the ranking of the two shapes. Since $1/n^{2}=1-c^{2}$,
\begin{equation}
F_{\mathrm{cub}}-F_{\mathrm{cyl}}
=2(1-c)-(1-c^{2})=(1-c)^{2}>0 .
\label{eq:rank}
\end{equation}
Under the stated premises, the uniformly emitting cylinder releases less than the cuboid, by 0.00506 of the generated light for the assumed index. The advantage claimed by the attempt came from treating every source as if it stood on the axis.